# Integrating the TNM equations for cooled and reheated silica glass: a program that tests the result

```python
"""
Result under test: in the Tool-Narayanaswamy-Moynihan (TNM) model, a melt cooled
from equilibrium at a slower constant rate is left with a lower fictive temperature.

    Tf(t) = T(t) - integral M(xi(t) - xi(t')) dT(t'),   M(s) = exp(-s**beta)
    d xi  = dt / tau
    ln tau = ln tau_ref + (H/k) * (x/T + (1-x)/Tf - 1/T_ref)

T: temperature (K), Tf: fictive temperature (K), xi: reduced time, tau: relaxation
time (s), H: activation energy (eV), x: nonlinearity parameter, beta: stretching
exponent, q: magnitude of the cooling rate (K/s).
The parameters are round numbers in the rough regime of vitreous silica.
"""
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.integrate import solve_ivp

K_EV = k_joule / e_charge
H, X, BETA = 5.3, 0.7, 0.7
TAU_REF, T_REF = 100.0, 1450.0
T_HOT, T_COLD = 1900.0, 700.0
RATES = [10.0, 1.0, 0.1, 0.01]
HEATING = 10.0 / 60.0


def arrhenius(energy=H, tau_ref=TAU_REF):
    """Return ln tau as a function of T and Tf."""
    def log_tau(T, Tf):
        return np.log(tau_ref) + energy / K_EV * (X / T + (1 - X) / Tf - 1 / T_REF)
    return log_tau


def linearized(T, Tf):
    """ln tau with its exponent expanded to first order about T_REF."""
    slope = H / (K_EV * T_REF**2)
    return np.log(TAU_REF) - slope * (X * (T - T_REF) + (1 - X) * (Tf - T_REF))


def ramp_path(corners, rates, step=1.0):
    """Temperatures and times of successive linear ramps between corners."""
    T, t = [np.array([corners[0]])], [np.array([0.0])]
    for start, end, rate in zip(corners[:-1], corners[1:], rates):
        n = int(round(abs(end - start) / step))
        piece = np.linspace(start, end, n + 1)[1:]
        T.append(piece)
        t.append(t[-1][-1] + np.abs(piece - start) / rate)
    return np.concatenate(T), np.concatenate(t)


def fictive(T, t, log_tau, beta=BETA):
    """Memory sum with implicit reduced time; equilibrium at the first point."""
    dT, dt = np.diff(T), np.diff(t)
    middle = np.zeros(len(dT))
    Tf = np.empty(len(T))
    Tf[0] = T[0]
    xi = 0.0
    rate_old = np.exp(-log_tau(T[0], T[0]))
    for n in range(1, len(T)):
        guess = Tf[n - 1]
        for _ in range(60):
            rate_new = np.exp(-log_tau(T[n], guess))
            advance = 0.5 * dt[n - 1] * (rate_old + rate_new)
            middle[n - 1] = xi + 0.5 * advance
            age = np.maximum(xi + advance - middle[:n], 0.0)
            value = T[n] - dT[:n] @ np.exp(-age**beta)
            change = abs(value - guess)
            guess = value
            if change < 1e-6:
                break
        else:
            raise RuntimeError("fixed-point iteration did not converge")
        Tf[n] = guess
        xi += advance
        rate_old = np.exp(-log_tau(T[n], guess))
    return Tf


def cooled(q, log_tau, beta=BETA, step=1.0):
    """Frozen fictive temperature after cooling from T_HOT to T_COLD."""
    T, t = ramp_path([T_HOT, T_COLD], [q], step)
    return fictive(T, t, log_tau, beta)[-1]


def cooled_by_modes(q, log_tau, weights, factors):
    """Same quantity from differential equations for exponential modes."""
    def slope(drop, modes):
        T = T_HOT - drop
        tau = np.exp(log_tau(T, weights @ modes))
        return -(modes - T) / (q * factors * tau)
    answer = solve_ivp(slope, (0, T_HOT - T_COLD), np.full(len(weights), T_HOT),
                       method="BDF", rtol=1e-6, atol=1e-4)
    assert answer.success
    return weights @ answer.y[:, -1]


silica = arrhenius()

# Memory sum against differential equations, for beta = 1 and beta = 1/2.
sum_one = cooled(0.1, silica, beta=1.0)
ode_one = cooled_by_modes(0.1, silica, np.array([1.0]), np.array([1.0]))
assert abs(sum_one - ode_one) < 0.1
nodes, node_weights = np.polynomial.legendre.leggauss(60)
z = 3.5 * (nodes + 1)
mode_weights = 3.5 * node_weights * np.sqrt(2 / np.pi) * np.exp(-z**2 / 2)
s = np.logspace(-6, 2, 200)
kernel = np.exp(-s[:, None] / (2 * z**2)) @ mode_weights
kernel_error = np.max(np.abs(kernel - np.exp(-np.sqrt(s))))
assert kernel_error < 1e-3
sum_half = cooled(0.1, silica, beta=0.5)
ode_half = cooled_by_modes(0.1, silica, mode_weights, 2 * z**2)
assert abs(sum_half - ode_half) < 0.1

# Full cycles: cooling at each rate, then reheating at one rate.
cooling_curves, frozen, features = [], [], []
for q in RATES:
    T, t = ramp_path([T_HOT, T_COLD, T_HOT], [q, HEATING])
    Tf = fictive(T, t, silica)
    turn = int(np.argmin(T))
    cooling_curves.append(Tf[:turn + 1])
    frozen.append(Tf[turn])
    slope = np.diff(Tf[turn:]) / np.diff(T[turn:])
    centre = 0.5 * (T[turn:-1] + T[turn + 1:])
    features.append((slope.min(), centre[slope.argmin()],
                     slope.max(), centre[slope.argmax()]))
    assert abs(Tf[-1] - T_HOT) < 0.01
frozen = np.array(frozen)
assert np.all(np.diff(frozen) < 0)
assert features[0][0] < 0 and features[0][0] < features[-1][0]
assert features[-1][2] > features[0][2]

# Step halving at the fastest and slowest cooling.
step_error = max(abs(cooled(q, silica, step=0.5) - f)
                 for q, f in ((RATES[0], frozen[0]), (RATES[-1], frozen[-1])))
assert step_error < 0.05

# Sufficient condition for the ordering, checked along the entire cooling.
largest_ratio = 0.0
for i in range(len(RATES) - 1):
    fast, slow = cooling_curves[i], cooling_curves[i + 1]
    gap = (1 - X) * H / K_EV * (1 / slow - 1 / fast)
    largest_ratio = max(largest_ratio, np.max(gap) / np.log(RATES[i] / RATES[i + 1]))
    assert np.all(slow <= fast + 1e-5)
assert largest_ratio < 1

# Shift law of the linearized model.
shift_run = cooled(1.0, linearized) - cooled(0.1, linearized)
shift_law = K_EV * T_REF**2 / H * np.log(10)
assert abs(shift_run - shift_law) < 0.1

# Apparent activation energy of the full model.
apparent = -K_EV * np.polyfit(1 / frozen, np.log(RATES), 1)[0]
predicted = H + 2 * K_EV * frozen.mean()
assert abs(apparent - predicted) < 0.25 * (predicted - H)
freeze_number = [q * np.exp(silica(f, f)) * H / (K_EV * f**2)
                 for q, f in zip(RATES, frozen)]

# Without an equilibrium start the ordering can reverse:
# a glass equilibrated at 1200 K is raised at once to 1400 K, then cooled.
T_OLD, T_RAISED = 1200.0, 1400.0
reverse = []
for q in (10.0, 0.1):
    T, t = ramp_path([T_RAISED, T_COLD], [q])
    T, t = np.append(T_OLD, T), np.append(0.0, t)
    reverse.append(fictive(T, t, silica)[-1])
assert reverse[1] > reverse[0]

# Temperature difference between centre and surface of a plate cooled at a steady rate.
half_thickness, diffusivity = 0.5e-3, 0.8e-6
lag_formula = RATES[0] * half_thickness**2 / (2 * diffusivity)
profile = np.zeros(21)
dx = half_thickness / 20
dt_heat = 0.4 * dx**2 / diffusivity
for _ in range(int(5 * half_thickness**2 / diffusivity / dt_heat)):
    change = np.empty(21)
    change[1:-1] = 0.4 * (profile[2:] - 2 * profile[1:-1] + profile[:-2])
    change[0] = 0.8 * (profile[1] - profile[0])
    change[-1] = -RATES[0] * dt_heat
    profile += change
lag_run = profile[0] - profile[-1]
assert abs(lag_run / lag_formula - 1) < 1e-3

# Other effects that the example leaves out or holds fixed.
fast_network = cooled(0.1, arrhenius(tau_ref=TAU_REF / 10)) - frozen[2]
lower_energy = cooled(0.01, arrhenius(energy=0.9 * H)) - frozen[3]
growth_rate = 1.0
time_hot = (T_HOT - 1500.0) / RATES[-1]
crystal_layer = growth_rate * time_hot / 1000

# Service at 1273 K for 24 h after the fastest cooling.
T_USE = 1273.0
T, t = ramp_path([T_HOT, T_COLD, T_USE], [RATES[0], HEATING])
arrival = len(T) - 1
hold = np.geomspace(1.0, 86400.0, 100)
T, t = np.append(T, np.full(100, T_USE)), np.append(t, t[-1] + hold)
Tf_use = fictive(T, t, silica)
assert T_USE < Tf_use[-1] < Tf_use[arrival]

print(f"activation energy H = {H} eV; x = {X}; beta = {BETA}")
print(f"relaxation time at {T_REF:.0f} K = {TAU_REF:.0f} s")
print(f"cycle: {T_HOT:.0f} K to {T_COLD:.0f} K and back; heating {HEATING:.4f} K/s")
print(f"equilibrium relaxation time at {T_HOT:.0f} K = "
      f"{np.exp(silica(T_HOT, T_HOT)):.2e} s")
print(f"relaxation time at {T_COLD:.0f} K, slowest-cooled glass = "
      f"{np.exp(silica(T_COLD, frozen[-1])):.1e} s")
print(f"beta=1, 0.1 K/s: memory sum {sum_one:.3f} K, ODE {ode_one:.3f} K")
print(f"beta=1/2, 0.1 K/s: memory sum {sum_half:.3f} K, modes {ode_half:.3f} K")
print(f"largest error of 60-mode kernel = {kernel_error:.1e}")
for q, f, c in zip(RATES, frozen, freeze_number):
    print(f"cooling {q:g} K/s: frozen Tf = {f:.2f} K = {f - 273.15:.2f} C; c = {c:.3f}")
print(f"largest change of frozen Tf on halving the 1 K step = {step_error:.4f} K")
print(f"largest (gap term)/(log rate ratio), must be < 1: {largest_ratio:.3f}")
print(f"linearized model, shift per decade: run {shift_run:.3f} K, law {shift_law:.3f} K")
print("full model, shifts per decade (K):", np.round(-np.diff(frozen), 2))
print(f"apparent activation energy: fit {apparent:.3f} eV, H+2kTf {predicted:.3f} eV")
for q, (low, T_low, high, T_high) in zip(RATES, features):
    print(f"reheat after {q:g} K/s: min dTf/dT {low:.3f} at {T_low:.1f} K, "
          f"max {high:.3f} at {T_high:.1f} K")
print(f"start at {T_RAISED:.0f} K with Tf = {T_OLD:.0f} K: final Tf "
      f"{reverse[0]:.2f} K at 10 K/s, {reverse[1]:.2f} K at 0.1 K/s")
print(f"plate half-thickness {half_thickness * 1e3:.1f} mm, "
      f"assumed diffusivity {diffusivity * 1e6:.1f} mm2/s")
print(f"centre-surface difference at 10 K/s: formula {lag_formula:.3f} K, "
      f"diffusion run {lag_run:.3f} K")
print(f"tau ten times shorter, 0.1 K/s: change of Tf = {fast_network:.2f} K")
print(f"H lower by 10 %, 0.01 K/s: change of Tf = {lower_energy:.2f} K")
print(f"time above 1500 K at 0.01 K/s = {time_hot / 3600:.1f} h")
print(f"crystal layer at assumed {growth_rate:.0f} nm/s = {crystal_layer:.0f} um")
print(f"equilibrium relaxation time at {T_USE:.0f} K = "
      f"{np.exp(silica(T_USE, T_USE)) / 3600:.2f} h")
print(f"10 K/s glass reheated to {T_USE:.0f} K: Tf = {Tf_use[arrival]:.2f} K on arrival, "
      f"{Tf_use[-1]:.2f} K after 24 h")
print("no test failed")
```

Printed output:

```
activation energy H = 5.3 eV; x = 0.7; beta = 0.7
relaxation time at 1450 K = 100 s
cycle: 1900 K to 700 K and back; heating 0.1667 K/s
equilibrium relaxation time at 1900 K = 4.34e-03 s
relaxation time at 700 K, slowest-cooled glass = 2.6e+16 s
beta=1, 0.1 K/s: memory sum 1379.051 K, ODE 1379.055 K
beta=1/2, 0.1 K/s: memory sum 1360.654 K, modes 1360.695 K
largest error of 60-mode kernel = 7.7e-04
cooling 10 K/s: frozen Tf = 1520.64 K = 1247.49 C; c = 3.708
cooling 1 K/s: frozen Tf = 1442.01 K = 1168.86 C; c = 3.741
cooling 0.1 K/s: frozen Tf = 1370.99 K = 1097.84 C; c = 3.771
cooling 0.01 K/s: frozen Tf = 1306.52 K = 1033.37 C; c = 3.799
largest change of frozen Tf on halving the 1 K step = 0.0032 K
largest (gap term)/(log rate ratio), must be < 1: 0.288
linearized model, shift per decade: run 78.709 K, law 78.713 K
full model, shifts per decade (K): [78.62 71.03 64.47]
apparent activation energy: fit 5.523 eV, H+2kTf 5.543 eV
reheat after 10 K/s: min dTf/dT -0.520 at 1332.5 K, max 1.134 at 1504.5 K
reheat after 1 K/s: min dTf/dT -0.186 at 1321.5 K, max 1.200 at 1493.5 K
reheat after 0.1 K/s: min dTf/dT -0.016 at 1253.5 K, max 1.417 at 1478.5 K
reheat after 0.01 K/s: min dTf/dT -0.000 at 903.5 K, max 1.968 at 1470.5 K
start at 1400 K with Tf = 1200 K: final Tf 1201.18 K at 10 K/s, 1230.40 K at 0.1 K/s
plate half-thickness 0.5 mm, assumed diffusivity 0.8 mm2/s
centre-surface difference at 10 K/s: formula 1.562 K, diffusion run 1.562 K
tau ten times shorter, 0.1 K/s: change of Tf = -64.47 K
H lower by 10 %, 0.01 K/s: change of Tf = -16.20 K
time above 1500 K at 0.01 K/s = 11.1 h
crystal layer at assumed 1 nm/s = 40 um
equilibrium relaxation time at 1273 K = 10.12 h
10 K/s glass reheated to 1273 K: Tf = 1496.90 K on arrival, 1290.32 K after 24 h
no test failed
```
